# Kinetic energy of an exciton at the vacuum light cone

## Problem

An exciton, a bound electron-hole pair, moves freely in the plane of a free-standing monolayer semiconductor. At rest it has the energy \(E_0=1.9\) eV above the ground state of the crystal. Its total mass \(M\), the sum of the electron and hole effective masses, equals one free-electron mass. Its energy depends on the in-plane wavevector \(\mathbf Q\) of its centre of mass as

\[
E(Q)=E_0+\frac{\hbar^2Q^2}{2M},\qquad Q=|\mathbf Q| .
\]

The exciton can recombine and emit one photon into the surrounding vacuum, but only if \(Q\) is small enough. The boundary between excitons that can radiate and those that cannot is called the light cone.

(a) Estimate by scaling the kinetic energy of an exciton at this boundary.

(b) Find it from the conservation laws, and determine the error of any approximation made.

(c) What fraction of a thermal exciton gas lies inside the light cone at 4 K and at 300 K?

(d) The exciton also interacts with its own electromagnetic field, which the parabola above ignores. For a radiative lifetime of 0.5 ps, how large are the neglected energies?

"Kinetic energy" means the centre-of-mass term \(\hbar^2Q^2/(2M)\). The relative motion of electron and hole has kinetic energy too, but that is already contained in \(E_0\).

## First estimate by scaling

A photon of energy \(E_0\) carries the momentum \(E_0/c\). An exciton at the edge must have a momentum of this size, because it has to supply the momentum of a photon travelling almost along the layer. A particle of momentum \(p\) and mass \(M\) has a kinetic energy of order \(p^2/M\), so

\[
K\sim\frac{(E_0/c)^2}{M}=E_0\,\frac{E_0}{Mc^2}.
\]

The kinetic energy is thus the exciton energy reduced by the ratio of the exciton energy to the rest energy \(Mc^2\). With the round values \(E_0\approx2\) eV and \(Mc^2\approx5\times10^5\) eV, the ratio is \(4\times10^{-6}\), and

\[
K\sim 2\ \text{eV}\times4\times10^{-6}=8\times10^{-6}\ \text{eV}.
\]

The answer should be some microelectronvolts. Scaling leaves the numerical factor open.

## Solution from the conservation laws

**Momentum.** The layer looks the same after a translation by a lattice vector, so the in-plane wavevector is conserved up to a reciprocal lattice vector. Both the exciton and the photon have wavevectors very small compared with a reciprocal lattice vector, so none can be added here. After the emission the crystal is in its ground state, and the photon carries the whole of \(\mathbf Q\). There is no such law for the direction normal to the layer, where translation symmetry is absent.

A photon of angular frequency \(\omega\) in vacuum has a wavevector of length \(\omega/c\). If it leaves at the angle \(\theta\) from the normal, its in-plane component is

\[
Q=\frac{\omega}{c}\sin\theta .
\]

Since \(\sin\theta\le1\), emission requires \(Q\le\omega/c\). The edge corresponds to \(\theta=90^\circ\), a photon grazing the layer.

**Energy.** The photon takes the energy of the exciton, \(\hbar\omega=E(Q)\). At the edge \(\omega=cQ\), hence

\[
\hbar cQ=E_0+\frac{\hbar^2Q^2}{2M}.
\]

Let \(x=\hbar cQ\), the photon energy at the edge. Then \(\hbar^2Q^2=x^2/c^2\), and the condition becomes the quadratic equation

\[
\frac{x^2}{2Mc^2}-x+E_0=0 .
\]

Multiplying by \(2Mc^2\) and completing the square gives

\[
(x-Mc^2)^2=(Mc^2)^2-2Mc^2E_0 ,
\]

\[
x_\pm=Mc^2\left(1\pm\sqrt{1-2\varepsilon}\right),\qquad \varepsilon=\frac{E_0}{Mc^2}.
\]

The upper root is close to \(2Mc^2\), about \(10^6\) eV. Its wavevector lies far outside the first Brillouin zone, where the parabola has no meaning for an exciton. The lower root is the physical one.

**Expansion.** Because \(\varepsilon\) is small, we use

\[
\sqrt{1-2\varepsilon}=1-\varepsilon-\frac{\varepsilon^2}{2}-\frac{\varepsilon^3}{2}-\dots
\]

and obtain

\[
x_-=Mc^2\left(\varepsilon+\frac{\varepsilon^2}{2}+\frac{\varepsilon^3}{2}+\dots\right).
\]

The first term is \(Mc^2\varepsilon=E_0\). The kinetic energy at the edge is what remains after subtracting it:

\[
K_{\text{edge}}=x_--E_0
=\frac{Mc^2\varepsilon^2}{2}\,(1+\varepsilon+\dots)
=\frac{E_0^2}{2Mc^2}\,(1+\varepsilon+\dots).
\]

To leading order, therefore,

\[
\boxed{K=\frac{E_0^2}{2Mc^2}},\qquad Q_0=\frac{E_0}{\hbar c}.
\]

Planck's constant has cancelled: it converts energy to wavevector in \(Q_0\), and wavevector back to energy in \(\hbar^2Q_0^2/(2M)\). The relative error of the boxed formula is \(\varepsilon\), up to higher powers. If 1.9 eV were instead the energy of the photon emitted at the edge, then \(x\) itself would be given, and \(K=x^2/(2Mc^2)\) would hold without expansion. At the accuracy of the data the two readings agree.

**Numbers.** In SI units \(E_0=3.0441\times10^{-19}\) J, so

\[
Q_0=\frac{3.0441\times10^{-19}\ \text{J}}{(1.0546\times10^{-34}\ \text{J s})(2.9979\times10^{8}\ \text{m/s})}
=9.629\times10^{6}\ \text{m}^{-1}.
\]

The velocity of the exciton is the slope of its band divided by \(\hbar\), which is \(\hbar Q/M\). At the edge

\[
v=\frac{\hbar Q_0}{M}
=\frac{(1.0546\times10^{-34}\ \text{J s})(9.629\times10^{6}\ \text{m}^{-1})}{9.1094\times10^{-31}\ \text{kg}}
\approx1115\ \text{m/s},
\]

and the kinetic energy is

\[
K=\frac{Mv^2}{2}=5.66\times10^{-25}\ \text{J}=3.53\ \mu\text{eV}.
\]

The same follows in electronvolts from \((1.9)^2/(2\times5.110\times10^5)=3.53\times10^{-6}\). The relative correction is \(\varepsilon=1.9/(5.110\times10^5)=3.7\times10^{-6}\), far below the accuracy with which the energy and mass of a real exciton are known.

## Comparison of estimate and solution

The estimate of 8 µeV is larger than the solution by a factor of 2.27. A factor of 2 comes from writing \(p^2/M\) instead of \(p^2/(2M)\). The rest comes from rounding: \((2/1.9)^2=1.108\) for the energy and \(5.11/5=1.022\) for the rest energy, together 1.13. The scaling argument had the correct dependence on all quantities.

That dependence shows how the result responds to the data. Halving \(M\) at fixed \(E_0\) doubles \(K\). Raising \(E_0\) by 10 per cent at fixed \(M\) raises \(K\) by 21 per cent.

Excitons inside the cone have less kinetic energy. To leading order the photon wavevector is \(Q_0\), so an exciton that emits at the angle \(\theta\) has \(Q=Q_0\sin\theta\) and the kinetic energy \(K\sin^2\theta\). Emission along the normal comes from an exciton at rest; emission at \(30^\circ\) comes from one with \(K/4\), or 0.88 µeV.

If the layer is embedded in a transparent medium of refractive index \(n\), the photon wavevector is \(n\omega/c\). The edge moves to \(nQ_0\), and the kinetic energy there becomes \(n^2K\). For \(n=1.5\), with \(E_0\) and \(M\) held fixed, it is 7.9 µeV. This is the edge for escape into that medium; the condition for reaching vacuum remains \(Q\le Q_0\) if all interfaces are flat and parallel, since they too conserve the in-plane wavevector.

## The fraction of a thermal gas inside the cone

Consider a dilute gas in thermal equilibrium on the parabolic band. In a layer of area \(A\) there is one allowed wavevector per area \(4\pi^2/A\) of the \(\mathbf Q\) plane. A ring of radius \(Q\) and width \(dQ\) therefore contains

\[
\frac{A}{4\pi^2}\,2\pi Q\,dQ=\frac{AM}{2\pi\hbar^2}\,dT_Q,
\qquad T_Q=\frac{\hbar^2Q^2}{2M},
\]

states, because \(dT_Q=\hbar^2Q\,dQ/M\). The number of states per unit energy is constant, and it cancels from the fraction \(f\) of excitons with \(T_Q\le K\):

\[
f=\frac{\int_0^K e^{-T_Q/k_BT}\,dT_Q}{\int_0^\infty e^{-T_Q/k_BT}\,dT_Q}
=1-e^{-K/k_BT}\approx\frac{K}{k_BT}.
\]

The last form holds for \(K\ll k_BT\). At 4 K the thermal energy is 0.345 meV, and \(f=1.0\) per cent. At 300 K it is 25.9 meV, and \(f=0.014\) per cent.

Most excitons of such a gas are therefore too fast to emit a photon directly. They must first lose momentum, for instance to a phonon or a defect. If scattering refills the cone quickly, the radiative decay rate of the whole gas is \(f\) times the average rate inside the cone, so it falls as \(1/T\) when \(K\ll k_BT\). This law holds for a single parabolic band. A real layer also has spin-dark and momentum-dark excitons that share the population, and they change both the fraction and its temperature dependence. If the excitons are created outside the cone and radiation empties it faster than scattering refills it, the occupation is no longer thermal and the fraction inside is smaller than \(f\).

## The field of the exciton itself

The parabola describes a particle that does not feel its own field. To size what this omits, treat the layer as a thin polarizable sheet in vacuum. Let \(P\) be its dipole moment per unit area and \(E_\parallel\) the in-plane electric field produced by the sheet. Near the exciton resonance we take

\[
\ddot P+\omega_0^2P=\varepsilon_0F\,E_\parallel,\qquad \omega_0=\frac{E_0}{\hbar},
\]

where \(F\) measures the coupling of the exciton to light. The radiative lifetime fixes \(F\).

**Radiation at \(Q=0\).** The uniform sheet carries the surface current \(\dot P\) and sends plane waves to both sides. In each wave the magnetic field \(H\) has the magnitude \(\varepsilon_0c|E_\parallel|\), with opposite directions on the two sides. The jump of \(H\) across the sheet equals the surface current, and the field opposes that current:

\[
2\varepsilon_0cE_\parallel=-\dot P .
\]

Inserting this field gives a damped oscillator,

\[
\ddot P+\frac{F}{2c}\dot P+\omega_0^2P=0 .
\]

For weak damping its amplitude falls as \(e^{-Ft/(4c)}\). The energy is proportional to the squared amplitude and falls as \(e^{-\Gamma t}\), with

\[
\Gamma=\frac{F}{2c},\qquad F=2c\Gamma .
\]

For a lifetime \(1/\Gamma=0.5\) ps, the corresponding energy width is \(\hbar\Gamma=1.32\) meV. This is 373 times \(K\).

**Shift far outside the cone.** Now let the polarization point along \(\mathbf Q\), in the \(x\) direction, with \(P=P_0\cos Qx\). This is a longitudinal wave. Its bound surface charge is

\[
\sigma=-\frac{\partial P}{\partial x}=QP_0\sin Qx .
\]

For \(Q\gg Q_0\) the field varies over distances much shorter than the optical wavelength, and electrostatics applies. A strip of charge of width \(ds\) at the distance \(s\) acts as a line charge with field \(\sigma\,ds/(2\pi\varepsilon_0s)\). Positive charge at \(s>0\) pushes the field at the origin towards negative \(x\), so

\[
E_\parallel(0)=-\frac{QP_0}{2\pi\varepsilon_0}\int_{-\infty}^{\infty}\frac{\sin Qs}{s}\,ds
=-\frac{QP_0}{2\varepsilon_0},
\]

since the integral equals \(\pi\). At another point \(x\), the charge at distance \(s\) contains \(\sin Q(x+s)=\sin Qx\cos Qs+\cos Qx\sin Qs\). The first term gives an odd integrand and drops out; the second gives the same integral times \(\cos Qx\). Thus \(E_\parallel=-QP/(2\varepsilon_0)\) everywhere in the sheet.

This field adds to the restoring force:

\[
\omega^2=\omega_0^2+\frac{FQ}{2}.
\]

For a small shift, \(\omega^2-\omega_0^2\approx2\omega_0(\omega-\omega_0)\). With \(F=2c\Gamma\) and \(Q_0=\omega_0/c\),

\[
\hbar(\omega-\omega_0)\approx\frac{\hbar FQ}{4\omega_0}
=\frac{\hbar\Gamma}{2}\,\frac{Q}{Q_0}.
\]

The shift is linear in \(Q\), whereas the kinetic energy is quadratic. At \(Q=10Q_0\) the shift is \(5\hbar\Gamma=6.6\) meV, and the kinetic energy is \(100K=0.353\) meV. The neglected term is about 19 times the one kept. A transverse wave, with \(P\) perpendicular to \(\mathbf Q\), has no bound charge and no shift in this electrostatic limit; its shift comes from the finite speed of light and is given below.

The linear formula must not be used at the cone itself. There the field varies over the optical wavelength, and the finite speed of light matters. Matching Maxwell's equations across the sheet for a wave \(e^{i(Qx-\omega t)}\), with \(k_z=\sqrt{\omega^2/c^2-Q^2}\), gives \(E_\parallel=ik_zP/(2\varepsilon_0)\) for the longitudinal wave and \(E_\parallel=i\omega^2P/(2\varepsilon_0c^2k_z)\) for the transverse one. Both reduce to the field found at \(Q=0\), and the first reduces to the electrostatic field for \(Q\gg Q_0\). Inside the cone, to first order in \(\Gamma\), the widths are \(\hbar\Gamma\cos\theta\) and \(\hbar\Gamma/\cos\theta\). The longitudinal width vanishes at the edge. The transverse width grows towards it, and the self-consistent solution gives about 13 meV at \(Q_0\). Outside the cone the transverse wave is shifted down by \((\hbar\Gamma/2)\,Q_0/\sqrt{Q^2-Q_0^2}\), which is 1.4 meV at \(1.1Q_0\) and 0.066 meV at \(10Q_0\), about a fifth of the kinetic energy there.

## What the number means for a real layer

The chosen energy and mass are rough values for the lowest bright exciton of monolayer MoS\(_2\). With a rough lattice constant of 0.32 nm, the corner of its Brillouin zone lies at \(4\pi/(3\times0.32\ \text{nm})=13.1\) nm\(^{-1}\). The cone edge, \(Q_0=0.00963\) nm\(^{-1}\), is less than a thousandth of this. Non-parabolicity of the electron and hole bands on the scale of the zone is therefore not the main concern. A more serious limitation is the neglect of the exciton's own field. For the rough lifetime used here, that field gives a radiative width of 373 times \(K\) at \(Q=0\), and at \(Q=10Q_0\) the sheet model gives a longitudinal shift about 19 times the kinetic energy there. In a real layer the shift is smaller, because the other electrons of the layer screen the field, which the sheet model leaves out. The thermal fractions also suffer from the neglect of the exciton's own field. At 4 K, \(k_BT\) is smaller than the radiative width and than the shifts near the cone. At 300 K the thermal wavevector is about \(85Q_0\), where the unscreened longitudinal shift is about twice \(k_BT\). The longitudinal branch is then partly emptied, which in the sheet model raises the fraction by a factor of about 1.6, and by less once screening is included.

Disorder sets another condition. A wavevector is defined sharply enough to be compared with \(Q_0\) only if the wave describing the exciton's centre of mass is coherent over a region much wider than \(1/Q_0\), about 104 nm. This concerns the extent of the wave, not the distance the exciton travels during its lifetime. An exciton confined to a much smaller region contains a spread of wavevectors wider than the cone, and the division into radiating and dark values of \(Q\) no longer applies to it.

The value of 3.53 µeV is thus the kinetic energy belonging to the largest in-plane momentum that a vacuum photon of the exciton's energy can take away. It is far smaller than the radiative width of 1.32 meV at \(Q=0\). Its use is as a measure of how small the radiating region is: compared with \(k_BT\), it gives the share of a thermal parabolic gas that can emit without first being scattered.
